# Bond breaking with logistically distributed barriers in bias temperature instability: a program that tests the result

```python
"""
Irreversible bond breaking with logistically distributed barriers.

Result under test: bonds with barrier E break at rate nu*exp(-E/kT). If E has
a logistic density of centre Em and width parameter sigma, replacing the
breaking probability by a step at the front Ef = kT*ln(nu*t) gives
    F(t) = 1/(1 + (t/tau)**(-alpha)),  alpha = kT/sigma,
    tau = exp(Em/kT)/nu,
so F is close to (t/tau)**alpha at early times. The full average over barriers
keeps this exponent only for alpha < 1, with the extra factor Gamma(1-alpha).
Energies are in eV, times in s, x denotes t/tau.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma

K_B = const.k / const.e
CHARGE = const.e
NU = 1.0e13
CENTRE = 2.1
SIGMA = 0.20
TEMPERATURE = 398.0
KT = K_B * TEMPERATURE


def logistic_density(energy):
    return 1.0 / (4 * SIGMA * np.cosh((energy - CENTRE) / (2 * SIGMA))**2)


def gaussian_density(energy):
    """Same mean and variance as the logistic density."""
    deviation = np.pi * SIGMA / np.sqrt(3)
    z = (energy - CENTRE) / deviation
    return np.exp(-z**2 / 2) / (deviation * np.sqrt(2 * np.pi))


def broken_probability(log_forward, reverse):
    """Two-state bond, initially intact; arguments are ln(kf*t) and kr*t."""
    forward = np.exp(np.minimum(log_forward, 700.0))
    if reverse == 0:
        return -np.expm1(-forward)
    return forward / (forward + reverse) * -np.expm1(-forward - reverse)


def broken_fraction(time, kT=KT, density=logistic_density,
                    reverse_rate=0.0, only_positive=False):
    """Direct trapezoidal average over the barrier distribution."""
    front = kT * np.log(NU * time)
    low = min(front, CENTRE) - 40 * SIGMA
    high = CENTRE + 40 * SIGMA
    points = int((high - low) / (min(kT, SIGMA) / 20)) + 2
    energy = np.linspace(low, high, points)
    weight = density(energy)
    if only_positive:
        weight = np.where(energy >= 0, weight, 0.0)
        weight = weight / np.trapezoid(weight, energy) \
            if hasattr(np, "trapezoid") else weight / np.trapz(weight, energy)
    log_forward = np.log(NU * time) - energy / kT
    values = weight * broken_probability(log_forward, reverse_rate * time)
    step = energy[1] - energy[0]
    return step * (values.sum() - 0.5 * (values[0] + values[-1]))


def time_scale(kT):
    return np.exp(CENTRE / kT) / NU


def sharp_fraction(time, kT=KT):
    return 1 / (1 + (time / time_scale(kT))**(-kT / SIGMA))


def fraction_below_front(time, kT=KT):
    """Sharp-front fraction from its definition, by adaptive quadrature."""
    front = kT * np.log(NU * time)
    return quad(logistic_density, front - 40 * SIGMA, front,
                epsabs=1e-14, epsrel=1e-11, limit=300)[0]


def local_exponent(function, time, ratio=1.05):
    return (np.log(function(time * ratio) / function(time / ratio))
            / (2 * np.log(ratio)))


def fitted_exponent(times, values):
    return np.polyfit(np.log(times), np.log(values), 1)[0]


alpha = KT / SIGMA
tau = time_scale(KT)
ten_years = 10 * const.Julian_year
window = np.geomspace(1.0, 1.0e4, 17)
t_end = window[-1]

# Sharp-front fraction and its local exponent, early and late.
for time in (1.0, 1.0e4, ten_years, tau, 100 * tau):
    assert abs(fraction_below_front(time) / sharp_fraction(time) - 1) < 1e-7
    slope = local_exponent(fraction_below_front, time)
    assert abs(slope / (alpha * (1 - sharp_fraction(time))) - 1) < 1e-3

# The full average approaches the sharp front when kT << sigma.
small_alpha = 0.02
cold_kT = small_alpha * SIGMA
time = time_scale(cold_kT) * 0.25**(1 / small_alpha)
sharp = sharp_fraction(time, cold_kT)
predicted = 1 + np.euler_gamma * small_alpha * (1 - sharp)
assert abs(broken_fraction(time, cold_kT) / sharp - predicted) < 5e-4

# Reduction of the barrier average to a single integral over u = k*t.
for a in (0.17, 0.6, 1.5):
    x = 1e-4
    single = mp.quad(lambda u: mp.exp(-u) / (1 + (u / x)**a),
                     [0, 1e-6, 1e-4, 1e-2, 1, 10, 60])
    direct = broken_fraction(x * time_scale(a * SIGMA), a * SIGMA)
    assert abs(direct / float(single) - 1) < 1e-6

# Exact early law for kT < sigma.
for a in (0.17, 0.5, 0.8):
    x = 1e-40
    direct = broken_fraction(x * time_scale(a * SIGMA), a * SIGMA)
    assert abs(direct / (gamma(1 - a) * x**a) - 1) < 1e-5

# The exponent kT/sigma fails for kT >= sigma.
for a in (1.5, 2.0):
    x = 1e-10
    direct = broken_fraction(x * time_scale(a * SIGMA), a * SIGMA)
    assert abs(direct / (x * (np.pi / a) / np.sin(np.pi / a)) - 1) < 1e-4
x = 1e-10
direct = broken_fraction(x * time_scale(SIGMA), SIGMA)
assert abs(direct / (x * (np.log(1 / x) - np.euler_gamma)) - 1) < 1e-6
hot_kT = 2 * SIGMA
hot_slope = local_exponent(lambda t: broken_fraction(t, hot_kT),
                           1e-8 * time_scale(hot_kT))
assert abs(hot_slope - 1) < 1e-3

# Bounds on the correction to the exact early law.
for time in window:
    x_alpha = (time / tau)**alpha
    deficit = gamma(1 - alpha) * x_alpha - broken_fraction(time)
    assert 0 < deficit < gamma(1 - 2 * alpha) * x_alpha**2

# The exponent is proportional to temperature.
temperature_slopes = {}
for temperature in (300.0, 350.0, 398.0):
    kT = K_B * temperature
    values = [broken_fraction(t, kT) for t in window]
    temperature_slopes[temperature] = fitted_exponent(window, values)
    assert abs(temperature_slopes[temperature] / (kT / SIGMA) - 1) < 0.03

# An equally wide Gaussian has no constant exponent in the same window.
gauss = [local_exponent(lambda t: broken_fraction(
    t, density=gaussian_density), t) for t in (1.0, t_end)]
logis = [local_exponent(broken_fraction, t) for t in (1.0, t_end)]
assert abs(logis[1] / logis[0] - 1) < 0.04
assert abs(gauss[1] / gauss[0] - 1) > 0.15

# Apparent activation energy at fixed time.
front_end = KT * np.log(NU * t_end)
beta, db = 1 / KT, 0.01
apparent = -(np.log(broken_fraction(t_end, 1 / (beta + db)))
             - np.log(broken_fraction(t_end, 1 / (beta - db)))) / (2 * db)
assert abs(apparent / (alpha * front_end) - 1) < 0.05

# Two-state solution used to size repassivation.
for a, b in ((0.3, 0.8), (2.0, 0.1)):
    evolved = expm(np.array([[-a, b], [a, -b]]))[1, 0]
    assert abs(evolved - broken_probability(np.log(a), b)) < 1e-12

# Device quantities, in cm-based engineering units.
bonds = 5.0e12
oxide_nm = 2.0
overdrive = 1.2
eps0_cm = const.epsilon_0 / 100
eps_ox = 3.9 * eps0_cm
capacitance = eps_ox / (oxide_nm * 1e-7)
mV_per_fraction = 1e3 * CHARGE * bonds / capacitance
f_end = broken_fraction(t_end)

# Effects left out of the model.
wigner = 1 + (const.h * NU / CHARGE / KT)**2 / 24
tunnel_change = broken_fraction(wigner * t_end) / f_end - 1
hole_loss = f_end * mV_per_fraction / 1e3 / overdrive
hole_change = broken_fraction((1 - hole_loss) * t_end) / f_end - 1
negative_change = broken_fraction(t_end, only_positive=True) / f_end - 1
reverse_barrier = 1.5
reverse_rate = NU * np.exp(-reverse_barrier / KT)
reverse_end = broken_fraction(t_end, reverse_rate=reverse_rate)
f_ten = broken_fraction(ten_years)
reverse_ten = broken_fraction(ten_years, reverse_rate=reverse_rate)
trapped = 1.0e11
total = [bonds * broken_fraction(t) + trapped for t in window]
total_slope = fitted_exponent(window, total)
doping, bending = 3.0e17, 1.1
inversion_field = overdrive / oxide_nm * 10
depletion_field = np.sqrt(2 * 11.7 * eps0_cm * CHARGE * doping
                          * bending) / eps_ox / 1e6
breakdown = 10.0
front_width = KT * np.log(np.log(10) / -np.log(0.9))
end_early = tau * (1 / 9)**(1 / alpha)
assert abs(local_exponent(fraction_below_front, end_early)
           / alpha - 0.9) < 1e-3

print(f"Temperature: {TEMPERATURE:.0f} K; kT: {KT:.5f} eV")
print(f"Barrier centre: {CENTRE:.2f} eV; sigma: {SIGMA:.2f} eV")
print(f"Standard deviation: {np.pi*SIGMA/np.sqrt(3):.3f} eV")
print(f"Attempt frequency: {NU:.1e} 1/s")
print(f"Exponent kT/sigma: {alpha:.4f}")
print(f"Time scale tau: {tau:.3e} s")
print(f"Gamma(1-alpha): {gamma(1-alpha):.4f}")
print(f"10-90 % front width: {front_width:.3f} eV")
print(f"Front shift sigma*ln Gamma: {SIGMA*np.log(gamma(1-alpha)):.4f} eV")
print("t (s), front (eV), early law, sharp F, full f, shift (mV)")
for time in (1.0, 1.0e2, 1.0e4, ten_years):
    full = broken_fraction(time)
    print(f"{time:.3e} {KT*np.log(NU*time):.3f} {(time/tau)**alpha:.5f}"
          f" {sharp_fraction(time):.5f} {full:.5f}"
          f" {full*mV_per_fraction:.2f}")
print("Exponents fitted from 1 to 1e4 s, full average:")
for temperature, slope in temperature_slopes.items():
    print(f"  {temperature:.0f} K: fit {slope:.4f},"
          f" kT/sigma {K_B*temperature/SIGMA:.4f}")
print(f"Sharp exponent down by 10 % at: {end_early:.2e} s")
print(f"Logistic local exponents, 1 and 1e4 s: {logis[0]:.4f} {logis[1]:.4f}")
print(f"Gaussian local exponents, 1 and 1e4 s: {gauss[0]:.4f} {gauss[1]:.4f}")
print(f"Local exponent at kT = 2 sigma: {hot_slope:.4f}")
print(f"Apparent activation energy at 1e4 s: {apparent:.3f} eV")
print(f"alpha times front energy at 1e4 s: {alpha*front_end:.3f} eV")
print(f"Bond density: {bonds:.1e} 1/cm2; oxide: {oxide_nm:.1f} nm")
print(f"Oxide capacitance: {capacitance*1e6:.3f} uF/cm2")
print(f"Shift if all bonds break: {mV_per_fraction:.1f} mV")
print("Neglected effects, relative change of f at 1e4 s:")
print(f"  full average against sharp F: {100*(f_end/sharp_fraction(t_end)-1):.2f} %")
print(f"  removing negative barriers: {100*negative_change:.2f} %")
print(f"  tunnelling if barrier frequency = attempt frequency, rate factor {wigner:.4f}: {100*tunnel_change:.2f} %")
print(f"  hole loss of {100*hole_loss:.2f} %: {100*hole_change:.2f} %")
print(f"  repassivation: {100*(reverse_end/f_end-1):.2f} %")
print(f"Reverse barrier: {reverse_barrier:.2f} eV; time {1/reverse_rate:.2e} s")
print(f"Ten-year f with repassivation: {reverse_ten:.5f}")
print(f"Ten-year change by repassivation: {100*(reverse_ten/f_ten-1):.1f} %")
print(f"Ten-year shift, repassivation: {reverse_ten*mV_per_fraction:.2f} mV")
print(f"Trapped holes: {trapped:.1e} 1/cm2")
print(f"Shift from trapped holes: {trapped/bonds*mV_per_fraction:.2f} mV")
print(f"Fitted exponent with trapped holes: {total_slope:.4f}")
print(f"Overdrive: {overdrive:.1f} V; its field, upper bound: {inversion_field:.2f} MV/cm")
print(f"Doping: {doping:.1e} 1/cm3; band bending bound: {bending:.1f} V")
print(f"Depletion field, upper bound: {depletion_field:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm")
print(f"Field / breakdown: {(inversion_field+depletion_field)/breakdown:.2f}")
print("verified")
```

It prints:

```
Temperature: 398 K; kT: 0.03430 eV
Barrier centre: 2.10 eV; sigma: 0.20 eV
Standard deviation: 0.363 eV
Attempt frequency: 1.0e+13 1/s
Exponent kT/sigma: 0.1715
Time scale tau: 3.907e+13 s
Gamma(1-alpha): 1.1337
10-90 % front width: 0.106 eV
Front shift sigma*ln Gamma: 0.0251 eV
t (s), front (eV), early law, sharp F, full f, shift (mV)
1.000e+00 1.027 0.00467 0.00465 0.00526 2.44
1.000e+02 1.185 0.01028 0.01018 0.01152 5.34
1.000e+04 1.343 0.02265 0.02215 0.02500 11.60
3.156e+08 1.698 0.13387 0.11806 0.13083 60.70
Exponents fitted from 1 to 1e4 s, full average:
  300 K: fit 0.1289, kT/sigma 0.1293
  350 K: fit 0.1499, kT/sigma 0.1508
  398 K: fit 0.1692, kT/sigma 0.1715
Sharp exponent down by 10 % at: 1.06e+08 s
Logistic local exponents, 1 and 1e4 s: 0.1705 0.1669
Gaussian local exponents, 1 and 1e4 s: 0.2970 0.2239
Local exponent at kT = 2 sigma: 1.0000
Apparent activation energy at 1e4 s: 0.229 eV
alpha times front energy at 1e4 s: 0.230 eV
Bond density: 5.0e+12 1/cm2; oxide: 2.0 nm
Oxide capacitance: 1.727 uF/cm2
Shift if all bonds break: 464.0 mV
Neglected effects, relative change of f at 1e4 s:
  full average against sharp F: 12.85 %
  removing negative barriers: -0.11 %
  tunnelling if barrier frequency = attempt frequency, rate factor 1.0606: 0.99 %
  hole loss of 0.97 %: -0.16 %
  repassivation: -0.15 %
Reverse barrier: 1.50 eV; time 9.87e+05 s
Ten-year f with repassivation: 0.04943
Ten-year change by repassivation: -62.2 %
Ten-year shift, repassivation: 22.94 mV
Trapped holes: 1.0e+11 1/cm2
Shift from trapped holes: 9.28 mV
Fitted exponent with trapped holes: 0.0624
Overdrive: 1.2 V; its field, upper bound: 6.00 MV/cm
Doping: 3.0e+17 1/cm3; band bending bound: 1.1 V
Depletion field, upper bound: 0.96 MV/cm
Rough breakdown field: 10 MV/cm
Field / breakdown: 0.70
verified
```
